# In-plane Zeeman field and transport of a topological surface cone: a program that tests the result

```python
"""In-plane Zeeman field on a topological surface cone.

Result under test: for H = v(kx sy - ky sx) + b.s + V(r) the in-plane b
has no effect on transport. A term quad*k^2 or warp*(kx^3-3 kx ky^2) sz
restores a dependence of order b^2 at fixed density when the surface has
a single Fermi contour. The Boltzmann part keeps only the inner contour,
from the upper band. With quad > 0 the lower band of this H crosses the
same energy again at larger k; with both contours, scattering between
them and fixed total density, the effect of quad alone cancels for
short-range scalar impurities.
Symbols: v velocity (times hbar), quad = hbar^2/2m, warp = hexagonal
warping, b = Zeeman energy vector, kf = sqrt(4 pi density),
kappa = (-by, bx)/v = shift of the cone centre, s = Pauli matrices.
Boltzmann conductivities are in units where the linear cone gives 2 v^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, toeplitz

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2, dtype=complex)


# ---------- full quantum transport through one disordered sample ----------
# Width 2 pi (transverse momenta are integers), length 1, v = 1,
# strongly doped contacts whose modes are eigenstates of sy.
SLICES, REACH_MODES = 40, 3
rng = np.random.default_rng(7)


def random_harmonics():
    c = rng.normal(size=(SLICES, REACH_MODES + 1)) + 1j * rng.normal(
        size=(SLICES, REACH_MODES + 1))
    c[:, 0] = c[:, 0].real
    return c


SCALAR, MAGNETIC = random_harmonics(), random_harmonics()


def conductance(energy, field, scalar=0.0, magnetic=0.0, nmax=13):
    """Landauer conductance in e^2/h from the transfer matrix."""
    modes = np.arange(-nmax, nmax + 1)
    size = len(modes)
    unit = np.eye(size)
    bx, by, bz = field
    transfer = np.eye(2 * size, dtype=complex)
    for i in range(SLICES):
        column = np.zeros(size, complex)
        column[:REACH_MODES + 1] = SCALAR[i]
        pot = scalar * toeplitz(column)
        column[:REACH_MODES + 1] = MAGNETIC[i]
        mag = magnetic * toeplitz(column)
        inner = (np.kron(ONE, energy * unit - pot)
                 + np.kron(SX, np.diag(modes - bx))
                 - by * np.kron(SY, unit)
                 - np.kron(SZ, bz * unit + mag))
        generator = 1j * np.kron(SY, unit) @ inner
        transfer = expm(generator / SLICES) @ transfer
    left_mover = np.array([[1.0], [-1j]]) / np.sqrt(2)
    proj = np.kron(left_mover.conj().T, unit)
    amplitude = np.linalg.inv(proj @ transfer @ proj.conj().T)
    return float(np.sum(np.abs(amplitude) ** 2))


clean = conductance(0.0, (0, 0, 0))
clean_formula = np.sum(1 / np.cosh(np.arange(-13, 14)) ** 2)
assert abs(clean - clean_formula) < 1e-8
g_zero = conductance(3.0, (0, 0, 0), scalar=1.0)
g_plane = conductance(3.0, (2, 1.3, 0), scalar=1.0)
g_normal = conductance(3.0, (0, 0, 2), scalar=1.0)
m_zero = conductance(3.0, (0, 0, 0), scalar=1.0, magnetic=0.7)
m_plane = conductance(3.0, (2, 1.3, 0), scalar=1.0, magnetic=0.7)
# bx = 2 is an integer, so the shift of ky fits the periodic width;
# for non-integer bx the conductance of this narrow sample does change.
# tolerance: the finite set of transverse modes is not shifted with b
assert abs(g_plane - g_zero) < 1e-5
assert abs(m_plane - m_zero) < 1e-5
assert abs(g_normal - g_zero) > 0.02
assert abs(m_zero - g_zero) > 1e-3


# ---------- Boltzmann transport from the eigenvectors of H(k) ----------
def upper_band(k, v, quad, warp, tilt, b):
    """Energy, velocity and spinor of the upper band at points k."""
    kx, ky = k[:, 0, None, None], k[:, 1, None, None]
    wx, wy = tilt
    h = ((quad * (kx**2 + ky**2) + wx * kx + wy * ky) * ONE
         + v * (kx * SY - ky * SX) + warp * (kx**3 - 3 * kx * ky**2) * SZ
         + b[0] * SX + b[1] * SY)
    hx = ((2 * quad * kx + wx) * ONE + v * SY
          + 3 * warp * (kx**2 - ky**2) * SZ)
    hy = ((2 * quad * ky + wy) * ONE - v * SX - 6 * warp * kx * ky * SZ)
    values, vectors = np.linalg.eigh(h)
    u = vectors[:, :, 1]
    vel = np.stack([np.einsum('ni,nij,nj->n', u.conj(), d, u).real
                    for d in (hx, hy)], axis=1)
    return values[:, 1], vel, u


def boltzmann(kf, v, quad=0.0, warp=0.0, tilt=(0.0, 0.0), b=(0.0, 0.0),
              reach=0.0, points=120):
    """Conductivity tensor and Fermi energy at fixed density.

    reach: impurity range; squared matrix element exp(-(reach*|k-k'|)^2).
    """
    phi = 2 * np.pi * np.arange(points) / points
    ray = np.stack([np.cos(phi), np.sin(phi)], axis=1)
    centre = np.array([-b[1], b[0]]) / v
    q = np.full(points, float(kf))
    for _ in range(25):
        energy, vel, _u = upper_band(centre + q[:, None] * ray,
                                     v, quad, warp, tilt, b)
        slope = np.sum(vel * ray, axis=1)
        weight = q / slope
        mu = ((kf**2 - np.mean(q**2)) / 2
              + np.mean(weight * energy)) / np.mean(weight)
        step = (mu - energy) / slope
        q = q + step
    assert np.max(np.abs(step)) < 1e-11 * kf and np.min(q) > 0
    k = centre + q[:, None] * ray
    energy, vel, u = upper_band(k, v, quad, warp, tilt, b)
    slope = np.sum(vel * ray, axis=1)
    dos = q / slope / (2 * np.pi * points)
    overlap = np.abs(u.conj() @ u.T) ** 2
    distance2 = np.sum((k[:, None, :] - k[None, :, :]) ** 2, axis=2)
    rate = np.outer(dos, dos) * overlap * np.exp(-reach**2 * distance2)
    collision = np.diag(rate.sum(axis=1)) - rate
    # the added term only fixes the free constant in the mean free path
    path = np.linalg.solve(collision + np.outer(dos, dos),
                           dos[:, None] * vel)
    return vel.T @ (dos[:, None] * path), mu


linear0, _ = boltzmann(1.0, 1.0)
linear_b, _ = boltzmann(1.0, 1.0, b=(0.3, 0.4))
assert np.allclose(linear0, 2 * np.eye(2), atol=1e-10)
assert np.allclose(linear_b, linear0, atol=1e-10)

# tilted linear cone, closed form for any tilt below one
t_test = 0.5
tilted, _ = boltzmann(1.0, 1.0, tilt=(t_test, 0.0))
tilt_along, tilt_across = tilted[0, 0] / 2, tilted[1, 1] / 2
assert abs(tilt_along - (1 - t_test**2)) < 1e-9
assert abs(tilt_across - (1 - t_test**2) / (1 + t_test**2)) < 1e-9


def curvature_law(kf, v, quad, b):
    """Relative changes (current along B, current across B), order b^2."""
    u = v + 2 * quad * kf
    alpha = 2 * quad * kf / u
    tau = 2 * quad * b / (v * u)
    return (-(2 - 9 * alpha / 4 + 3 * alpha**2 / 4) * tau**2,
            -(1 - 3 * alpha / 4 + alpha**2 / 4) * tau**2, alpha, tau)


def relative_change(kf, v, quad, warp, b, reach=0.0):
    """Changes for B along x: (current along B, current across B)."""
    s0, _ = boltzmann(kf, v, quad, warp, reach=reach)
    s1, _ = boltzmann(kf, v, quad, warp, b=(b, 0.0), reach=reach)
    return s1[0, 0] / s0[0, 0] - 1, s1[1, 1] / s0[1, 1] - 1


for quad_test in (0.05, 0.25, 1.0):
    found = relative_change(1.0, 1.0, quad_test, 0.0, 0.01)
    law = curvature_law(1.0, 1.0, quad_test, 0.01)
    assert np.allclose(found, law[:2], rtol=2e-3, atol=0)

# warping alone, order warp^2, shift not small, several current directions
warp_test, b_test = 1e-3, (0.3, 0.4)
warped, _ = boltzmann(1.0, 1.0, warp=warp_test, b=b_test)
kap = np.hypot(*b_test)
beta = np.arctan2(b_test[0], -b_test[1])
for theta in (0.0, 0.7, 1.9):
    e = np.array([np.cos(theta), np.sin(theta)])
    found = e @ warped @ e / 2 - 1
    law = warp_test**2 * (
        2 + 9 * kap**2 + 9 * kap**4 * np.cos(2 * beta + theta) ** 2
        - 3 * kap**4 * np.cos(3 * beta) * np.cos(beta + 2 * theta)
        - 4 * kap**6 * np.cos(3 * beta) ** 2)
    assert abs(found / law - 1) < 2e-3

# the symmetric conductivity is even in the field
plus, _ = boltzmann(1.0, 1.0, 0.25, 0.1, b=(0.06, 0.08))
minus, _ = boltzmann(1.0, 1.0, 0.25, 0.1, b=(-0.06, -0.08))
none, _ = boltzmann(1.0, 1.0, 0.25, 0.1)
assert np.allclose(plus, minus, atol=1e-10)
assert np.max(np.abs(plus - none)) > 1e-4

# ---------- worked example: rough values, regime of bismuth selenide -------
v, quad, warp = 3.0, 20.0, 130.0            # eV A, eV A^2, eV A^3
g_factor, tesla, kelvin = 10.0, 10.0, 10.0
density_cm2, mobility = 1e12, 2000.0        # cm^-2, cm^2/Vs
exchange = 0.03                             # eV
depth_nm, range_nm = 1.0, 2.0
kf = np.sqrt(4 * np.pi * density_cm2 * 1e-16)
mu_b = const.physical_constants['Bohr magneton in eV/T'][0]
b = g_factor * mu_b * tesla / 2
kappa = b / v
_, fermi = boltzmann(kf, v, quad, warp)
law_along, law_across, alpha, tau = curvature_law(kf, v, quad, b)
law_warp = 9 * (warp * kf * kappa / v) ** 2
only_quad = relative_change(kf, v, quad, 0.0, b)
only_warp = relative_change(kf, v, 0.0, warp, b)
both = relative_change(kf, v, quad, warp, b)
ranged = relative_change(kf, v, quad, warp, b, reach=10 * range_nm)
strong = relative_change(kf, v, quad, warp, exchange)
assert np.allclose(only_quad, (law_along, law_across), rtol=0.01, atol=0)
assert np.allclose(only_warp, law_warp, rtol=0.1, atol=0)

sigma = density_cm2 * const.e * mobility    # siemens per square
quantum = const.e**2 / const.h
rho = 1 / sigma


def anisotropy(change):
    return rho / (1 + change[0]) - rho / (1 + change[1])


kfl = 2 * sigma / quantum
thermal = np.pi**2 / 6 * (const.k * kelvin / const.e / fermi) ** 2
orbital = const.e * tesla * depth_nm * 1e-9 / const.hbar * 1e-10
print("QUANTUM SAMPLE, conductance in e^2/h")
print(f"scalar disorder, no field       {g_zero:.6f}")
print(f"scalar disorder, in-plane field {g_plane:.6f}")
print(f"scalar disorder, normal field   {g_normal:.6f}")
print(f"with frozen magnetic, no field  {m_zero:.6f}")
print(f"with frozen magnetic, in-plane  {m_plane:.6f}")
print("TILTED CONE, conductivity over untilted")
print(f"tilt t {t_test:.2f}: along {tilt_along:.4f}, "
      f"across {tilt_across:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"hbar v {v:.1f} eV A, hbar^2/2m {quad:.1f} eV A^2")
print(f"warping {warp:.0f} eV A^3, g factor {g_factor:.0f}")
print(f"field {tesla:.0f} T, temperature {kelvin:.0f} K")
print(f"density {density_cm2:.1e} cm^-2, mobility {mobility:.0f} cm^2/Vs")
print("INTERMEDIATE VALUES")
print(f"Fermi wave number       {kf:.5f} 1/A")
print(f"Fermi energy            {fermi:.4f} eV")
print(f"Zeeman energy b         {b:.3e} eV")
print(f"shift kappa             {kappa:.3e} 1/A")
print(f"alpha                   {alpha:.4f}")
print(f"tau                     {tau:.3e}")
print("RELATIVE CONDUCTIVITY CHANGE (along B, across B)")
print(f"curvature, formula {law_along:.3e} {law_across:.3e}")
print(f"curvature, solver  {only_quad[0]:.3e} {only_quad[1]:.3e}")
print(f"warping, formula   {law_warp:.3e} (both directions)")
print(f"warping, solver    {only_warp[0]:.3e} {only_warp[1]:.3e}")
print(f"both, solver       {both[0]:.3e} {both[1]:.3e}")
print(f"exchange energy {exchange:.3f} eV in place of the 10 T field:")
print(f"both, solver       {strong[0]:.3e} {strong[1]:.3e}")
print("SHEET RESISTANCE")
print(f"zero field                      {rho:.1f} ohm")
print(f"along minus across B, 10 T      {anisotropy(both):.4f} ohm")
print(f"along minus across B, exchange  {anisotropy(strong):.2f} ohm")
print("OTHER EFFECTS AND SCALES")
print(f"impurity range {range_nm:.1f} nm, changes at 10 T:")
print(f"                   {ranged[0]:.3e} {ranged[1]:.3e}")
print(f"kF times mean free path         {kfl:.2f}")
print(f"antilocalization e^2/(pi h)/sigma {quantum / np.pi / sigma:.4f}")
print(f"thermal (pi^2/6)(kT/EF)^2       {thermal:.2e}")
print(f"orbital shift, depth {depth_nm:.1f} nm     {orbital:.2e} 1/A")
print(f"diamagnetic energy              {quad * orbital**2:.2e} eV")
print(f"warping gap term, 10 T along y  {warp * kappa**3:.2e} eV")
print("all tests passed")
```

It prints:

```
QUANTUM SAMPLE, conductance in e^2/h
scalar disorder, no field       5.307128
scalar disorder, in-plane field 5.307124
scalar disorder, normal field   3.297128
with frozen magnetic, no field  4.758554
with frozen magnetic, in-plane  4.758547
TILTED CONE, conductivity over untilted
tilt t 0.50: along 0.7500, across 0.6000
EXAMPLE INPUTS (rough)
hbar v 3.0 eV A, hbar^2/2m 20.0 eV A^2
warping 130 eV A^3, g factor 10
field 10 T, temperature 10 K
density 1.0e+12 cm^-2, mobility 2000 cm^2/Vs
INTERMEDIATE VALUES
Fermi wave number       0.03545 1/A
Fermi energy            0.1316 eV
Zeeman energy b         2.894e-03 eV
shift kappa             9.647e-04 1/A
alpha                   0.3210
tau                     8.735e-03
RELATIVE CONDUCTIVITY CHANGE (along B, across B)
curvature, formula -1.034e-04 -5.989e-05
curvature, solver  -1.034e-04 -5.989e-05
warping, formula   1.977e-05 (both directions)
warping, solver    1.897e-05 1.918e-05
both, solver       -1.024e-04 -5.732e-05
exchange energy 0.030 eV in place of the 10 T field:
both, solver       -1.093e-02 -6.196e-03
SHEET RESISTANCE
zero field                      3120.8 ohm
along minus across B, 10 T      0.1407 ohm
along minus across B, exchange  15.02 ohm
OTHER EFFECTS AND SCALES
impurity range 2.0 nm, changes at 10 T:
                   -4.859e-05 -4.023e-05
kF times mean free path         16.54
antilocalization e^2/(pi h)/sigma 0.0385
thermal (pi^2/6)(kT/EF)^2       7.06e-05
orbital shift, depth 1.0 nm     1.52e-03 1/A
diamagnetic energy              4.62e-05 eV
warping gap term, 10 T along y  1.17e-07 eV
all tests passed
```
